# Why Nonparabolicity Changes Ballistic Current at Fixed Charge, Not Fixed Barrier

## A cold wire with a saturated drain

Take a ballistic wire with one spin-degenerate subband at zero temperature. At the top of its barrier, the source Fermi level lies an energy $\mu$ above the subband edge, and the drain Fermi level lies below that edge. The filled states are then the right-movers with $0<k<k_F$. Each spin has $dk/2\pi$ states per unit length, so the electron number per length is

$$n=2\int_0^{k_F}\frac{dk}{2\pi}=\frac{k_F}{\pi}.$$

An electron moves at $v=\hbar^{-1}d\varepsilon/dk$, where $\varepsilon(k)$ is its energy above the subband edge. With $e>0$ and $I$ the magnitude of the current,

$$I=\frac{e}{\pi}\int_0^{k_F}\frac{1}{\hbar}\frac{d\varepsilon}{dk}\,dk=\frac{e}{\pi\hbar}\,\mu=\frac{2e}{h}\,\mu .$$

The current contains the energy at the Fermi point, whereas the charge contains its wavenumber. The dispersion links the two. For the usual nonparabolic form

$$\varepsilon(1+\alpha\varepsilon)=\frac{\hbar^2k^2}{2m},\qquad \alpha>0,$$

there are two different comparisons with a parabolic band of the same edge mass $m$:

- **Fixed barrier.** With $\mu$ held, $I$ is unchanged. Since $k_F=\sqrt{2m\mu(1+\alpha\mu)}/\hbar$, the charge is larger by $\sqrt{1+\alpha\mu}$, and the mean velocity $I/(en)$ is smaller by the same factor.
- **Fixed charge.** With $k_F$ held, the parabolic Fermi energy is $\hbar^2k_F^2/2m=E_F(1+\alpha E_F)$, where $E_F$ is the nonparabolic one. The currents are proportional to these energies, so $I/I_{\rm par}=1/(1+\alpha E_F)$.

For $\alpha=0.837$ eV$^{-1}$ and a parabolic Fermi energy of 0.100 eV, the quadratic equation gives $E_F=0.0928$ eV. The current at fixed charge is 0.928 of the parabolic one.

## Why the current forgets the band shape

At finite temperature, measure energies from the subband edge at the barrier top. The source and drain occupations are

$$f_S=\frac{1}{1+e^{(\varepsilon-\mu)/k_BT}},\qquad f_D=\frac{1}{1+e^{(\varepsilon-\mu+eV_D)/k_BT}} .$$

Assume no scattering and a barrier smooth enough that an electron passes if its energy exceeds the top and is reflected otherwise. Right-movers at the top then come from the source and left-movers from the drain. If $\varepsilon$ rises monotonically with $|k|$, each energy has one right-moving state per spin. Subtracting the two flows gives

$$I=\frac{e}{\pi}\int_0^\infty v\,(f_S-f_D)\,dk .$$

Since $v\,dk=d\varepsilon/\hbar$, and $1/(\pi\hbar)=2/h$,

$$I=\frac{2e}{h}\int_0^\infty(f_S-f_D)\,d\varepsilon .$$

The integral is elementary, because the derivative of $-k_BT\ln[1+e^{(\mu-\varepsilon)/k_BT}]$ with respect to $\varepsilon$ is $f_S$. Its value is zero at the upper limit, and the lower limit leaves

$$I=\frac{2e}{h}k_BT\left[\ln\!\left(1+e^{\mu/k_BT}\right)-\ln\!\left(1+e^{(\mu-eV_D)/k_BT}\right)\right].$$

Neither $m$ nor $\alpha$ remains. A flatter band has more states in each energy interval, but the electrons in them are slower by the same factor.

Two conditions deserve attention.

**The band must extend far enough.** If it ends at $W$, the integral stops there. For a cosine band of width 0.15 eV at $\mu=0.10$ eV, $T=300$ K and $V_D=0.5$ V, the sum over states at the barrier top gives 7.52 µA instead of 7.79 µA. Along a channel with a potential drop, the lowest band top on the path sets the limit, which can be more severe.

**The band must be monotonic.** Suppose instead that it has minima at $\pm k_0$ and a central hump 0.03 eV high. States with $-k_0<k<0$ also move right. Filling them from the source raises the computed current to 10.03 µA, but this filling may be wrong. On the drain side the force increases $k$; such an electron reaches $k=0$, its velocity changes sign, and it turns back. On the source side the force has the opposite sign and turns it again. If the potential falls by more than the hump on both sides, this semiclassical orbit is closed around the barrier top and carries no current between the contacts. The connection of each branch to a contact must therefore be established before its states are filled.

## Why the charge remembers it

The charge adds the two populations, without a velocity factor:

$$n=\frac1\pi\int_0^\infty(f_S+f_D)\,dk=\frac1\pi\int_0^\infty\frac{dk}{d\varepsilon}(f_S+f_D)\,d\varepsilon .$$

Differentiating $k=\sqrt{2m\varepsilon(1+\alpha\varepsilon)}/\hbar$ gives

$$\frac{dk}{d\varepsilon}=\frac{\sqrt{2m}}{2\hbar\sqrt{\varepsilon}}\;\frac{1+2\alpha\varepsilon}{\sqrt{1+\alpha\varepsilon}} .$$

The last fraction is the ratio to the parabolic band. It exceeds one for $\alpha,\varepsilon>0$, because $(1+2\alpha\varepsilon)^2>1+\alpha\varepsilon$. At fixed barrier and Fermi levels, the nonparabolic band therefore holds more charge.

To restore the parabolic charge, the barrier must rise, which lowers $\mu$. Both occupations grow with $\mu$, so $\partial n/\partial\mu>0$ at fixed $V_D$. Differentiating the current law gives

$$\frac{\partial I}{\partial\mu}=\frac{2e}{h}\,[f_S(0)-f_D(0)],$$

which is positive for $V_D>0$. The current must fall.

## How large: weak nonparabolicity

To first order in $\alpha$,

$$\frac{1+2\alpha\varepsilon}{\sqrt{1+\alpha\varepsilon}}\simeq(1+2\alpha\varepsilon)\left(1-\tfrac12\alpha\varepsilon\right)\simeq1+\tfrac32\alpha\varepsilon .$$

Define the Fermi integrals, for $j>-1$, by

$$F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{x^j\,dx}{1+e^{x-\eta}},\qquad F_{j-1}=\frac{dF_j}{d\eta},$$

where the derivative rule extends them to $F_{-3/2}$. Let $\Sigma F_j$ be the sum of the values at $\eta=\mu/k_BT$ and $\eta=(\mu-eV_D)/k_BT$. With $\varepsilon=xk_BT$, the leading integral carries $\Gamma(1/2)=\sqrt\pi$ and the correction carries $\Gamma(3/2)=\sqrt\pi/2$. This factor of one half turns $3/2$ into $3/4$:

$$n\simeq\frac{\sqrt{2mk_BT}}{2\sqrt\pi\,\hbar}\left[\Sigma F_{-1/2}+\tfrac34\alpha k_BT\,\Sigma F_{1/2}\right].$$

A shift $\delta\mu$ changes $\Sigma F_{-1/2}$ by $(\delta\mu/k_BT)\Sigma F_{-3/2}$. Requiring the total change of $n$ to vanish gives

$$\delta\mu=-\tfrac34\alpha(k_BT)^2\,\frac{\Sigma F_{1/2}}{\Sigma F_{-3/2}},\qquad
\delta I=\frac{2e}{h}[f_S(0)-f_D(0)]\,\delta\mu .$$

**Nondegenerate limit.** When $\mu$ is many $k_BT$ below the edge and the drain term is negligible, all $F_j$ tend to $e^{\mu/k_BT}$. Then $\delta I/I=-\frac34\alpha k_BT$.

This limit also has a closed form at finite $\alpha$. Let $a=\alpha k_BT$ and $z=1/(2a)$, and substitute $x=(\cosh t-1)/(2a)$. Then $x(1+ax)=\sinh^2t/(4a)$, so the dimensionless wavenumber is $\kappa=\sqrt{x(1+ax)}=\sinh t/(2\sqrt a)$, and

$$\int_0^\infty e^{-x}d\kappa=\frac{1}{2\sqrt a}\int_0^\infty e^{-z(\cosh t-1)}\cosh t\,dt=\frac{e^zK_1(z)}{2\sqrt a},$$

where $K_1$ is the modified Bessel function. The parabolic integral is $\int_0^\infty e^{-x}dx/(2\sqrt x)=\sqrt\pi/2$. Charge and current are both proportional to $e^{\mu/k_BT}$, so restoring the charge divides the current by the ratio of these integrals:

$$\frac{I}{I_{\rm par}}=\frac{\sqrt{\pi a}}{e^zK_1(z)} .$$

For $\alpha=0.837$ eV$^{-1}$ at 300 K this is 0.984, a loss of 1.6%. The cold degenerate case above loses 7.2%, because the relevant energy there is $E_F$ rather than $k_BT$.

## A nanowire transistor

Consider a gate-all-around InGaAs nanowire with rough typical parameters: bulk mass $m_b=0.040\,m_e$, bulk nonparabolicity $\alpha_b=1.20$ eV$^{-1}$ and radius $R=5$ nm. For hard walls, the confinement term of the lowest subband is $\gamma_1=\hbar^2j^2/(2m_bR^2)=0.220$ eV, where $j\simeq2.405$ is the first zero of the Bessel function $J_0$. The subband edge $E_1$ satisfies $E_1(1+\alpha_bE_1)=\gamma_1$, so $E_1=0.181$ eV.

Motion along the wire adds $\varepsilon$:

$$(E_1+\varepsilon)[1+\alpha_b(E_1+\varepsilon)]=\gamma_1+\frac{\hbar^2k^2}{2m_b}.$$

Subtracting the equation for $E_1$ leaves $\varepsilon(1+2\alpha_bE_1)+\alpha_b\varepsilon^2=\hbar^2k^2/2m_b$. Division by $s=1+2\alpha_bE_1=1.434$ restores the standard form, with

$$m=s\,m_b=0.0574\,m_e,\qquad \alpha=\alpha_b/s=0.837\ \text{eV}^{-1}.$$

The parabolic twin keeps this mass and this edge but has $\alpha=0$.

**Fixed barrier.** Set $T=300$ K, $V_D=0.5$ V and $\mu=0.10$ eV. Then $k_BT=0.02585$ eV, $\mu/k_BT=3.87$, and the source logarithm is 3.89. The drain logarithm is negligible, so

$$I=77.48\ \text{µA/V}\times0.02585\ \text{V}\times3.89=7.79\ \text{µA}.$$

Summing velocity times occupation over $k$ gives the same current for both bands. It does so also for two unrelated monotonic shapes, $0.5k^2+3k^4$ and $0.3\ln(1+2k^2)$, in eV with $k$ in nm$^{-1}$. The charge, however, rises from 0.1194 to 0.1249 nm$^{-1}$, or by 4.6%, while the injection velocity $I/(en)$ falls from $4.07\times10^7$ to $3.89\times10^7$ cm/s.

**Fixed charge.** Holding the parabolic charge of 0.1194 nm$^{-1}$ requires a barrier rise of 7.2 meV. The current becomes 7.24 µA, 7.0% below the parabolic value. The first-order formulas give 8.3 meV and 8.1%, so they overshoot here. The cold limit shows why: expanding its quadratic solution in $\alpha$ gives a rise $\alpha\mu^2-2\alpha^2\mu^3+\dots$. The first term is 8.4 meV, and the second removes 1.4 meV.

At fixed charge the velocity falls by the full 7.0%, compared with 4.4% at fixed barrier. The Fermi level has moved down as well, so part of this fall comes from the change of filling.

## Which quantity does a gate hold?

A gate at fixed voltage holds neither quantity strictly. In the simplest model, one capacitance $C$ per length couples the gate to the barrier, without drain coupling. Extra charge $\delta n$ then raises the barrier by $e^2\delta n/C$. To first order in $\alpha$,

$$\delta\mu=-\frac{e^2}{C}\left(\alpha\frac{\partial n}{\partial\alpha}+\frac{\partial n}{\partial\mu}\delta\mu\right)
\quad\Longrightarrow\quad
\delta\mu=-\frac{\alpha\,\partial n/\partial\alpha}{\partial n/\partial\mu+C/e^2}.$$

A large $C$ fixes the barrier and a small $C$ fixes the charge. The dividing scale is the quantum capacitance $e^2\partial n/\partial\mu$.

For a 3 nm oxide of relative permittivity 15, $C=2\pi\epsilon_0\epsilon_r/\ln(1+t/R)=1.78$ fF/µm. This equals 11.08 electrons per volt and nanometre, against a quantum capacitance of 0.75 in the same unit. The extra charge at fixed barrier is $0.1249-0.1194=0.0055$ nm$^{-1}$, so the barrier rises by about $0.0055/(11.08+0.75)$ eV, or 0.46 meV. The current falls by 0.45%. Charge lying away from the wire surface reduces the effective capacitance; halving $C$ as a trial makes the loss 0.85%, and charge concentrated near the wire axis can reduce $C$ somewhat further, for a loss of about 1%. In this model the device is close to the fixed-barrier case.

There is a separate effect on threshold. If the electrostatic potential is held instead of the subband edge, replacing the nonparabolic confinement energy by the parabolic one raises the edge by 39 meV. Without charge feedback, the current drops from 7.79 to 4.88 µA. The current law still holds, but it is evaluated at another barrier height.

## What real devices change

The example has the size and material of a scaled III–V nanowire device, but its parameters are rough and its contacts and transport are ideal. The largest corrections estimated here come from those idealizations:

- **Access resistance.** A source resistance of 2 kΩ, with the barrier edge held, lowers the current by 13%, to 6.77 µA.
- **Scattering.** A mobility of 2000 cm²/Vs gives a mean free path of 46 nm from the nondegenerate relation $\lambda=2\mu_nk_BT/(ev_T)$, where $\mu_n$ is the mobility and $v_T=\sqrt{2k_BT/(\pi m)}$ is the mean velocity of the right-movers. For the barrier described in the next item, the potential falls by $k_BT$ within $\ell=5.9$ nm of the top on the drain side. If only scattering within this length returns electrons to the source, the current factor at fixed barrier is $\lambda/(\lambda+\ell)=46/(46+5.9)=0.89$. This is rough in both directions. The channel is degenerate, so the same mobility implies a longer mean free path, about 105 nm if $\lambda$ does not depend on energy. But in a single subband an elastically backscattered electron keeps all its energy along the wire and can recross the barrier from well beyond $\ell$; only energy loss or transfer to other subbands shortens this return length. With $\lambda=105$ nm, counting elastic events over the 18.5 nm before the second subband opens gives a factor of 0.85, and counting them over the first 53 nm on the drain side gives 0.67. The loss can therefore be larger than 11%.
- **Tunnelling and reflection.** A wave calculation used a barrier with source and drain length scales of 8 and 26.5 nm. Relative to the logarithmic law, it gives 1.0% more current for the parabolic band and 1.2% more for the nonparabolic one. Shape independence is thus slightly broken. These lengths are assumed rather than derived from the gate, whose screening length here is about 3 nm. A flat top 40 nm long with ends of that scale gives about 1% less current than the logarithmic law, so the sign of the deviation depends on the barrier shape. With both lengths multiplied by four, the deviations are below 0.1%.
- **Higher bands.** The next subband pair lies 0.20 eV higher and adds 1.0% to the current and 2.0% to the charge. Satellite valleys, counted as one subband each at 0.32 eV above the edge without their own confinement energy, add about 0.02% to the current through thermal filling at the barrier top. Electrons at the source Fermi level pass this offset about 20 nm into the drain side, where they can scatter into these valleys; that process is not included.

Heating to 358 K at the same barrier gives 7.84 µA and leaves the fixed-charge loss at 7.0%. Letting the wave function enter the walls, imitated by a radius of 5.5 nm, changes that loss to 7.3%. Adding $E_1$ to an assumed bulk gap of 0.75 eV gives 0.93 eV, and confinement of the holes can only widen this. The wire gap therefore exceeds both the 0.55 eV drop from the barrier top to the drain band edge, which closes the direct interband tunnelling window there, and the 0.78 eV kinetic energy reached in the drain by electrons $5k_BT$ above the source Fermi level, which is therefore too small for ionization across the gap. The tunnelling comparison holds for the on state considered here: turning the device off at the same drain voltage raises the barrier top, and the window can then open. At the barrier top, the channel charge produces an oxide field of only 0.05 MV/cm. Where the gate overlaps the drain, the 0.55 V potential change across the 3 nm oxide can give a field of order 2 MV/cm, and this is the one to compare with breakdown.

## Use in modelling and extraction

When comparing band models, state what is held fixed. To isolate the dispersion along the wire, align the subband edges and match the edge masses. To predict the current at a given gate voltage, include nonparabolicity in the confinement energy and in the charge, then solve for the barrier.

A lower injection velocity does not by itself imply a lower current. Compare the gate capacitance with the quantum capacitance first. Where the gate term dominates, as here, most of the velocity loss is offset by added charge. Where it is small, the fixed-charge loss is the better estimate. This rule assumes one monotonic subband, near-ballistic transport and weak drain coupling.

The main values quoted here are collected in the numerical output below.

## Calculated quantities

```
T 300 K, kT 0.02585 eV, V_D 0.50 V, mu 0.10 eV
bulk mass 0.040 m_e, bulk alpha 1.20 1/eV
wire radius 5.0 nm, oxide 3.0 nm, eps_r 15
confinement energy: parabolic 0.2203, nonparabolic 0.1810 eV
subband edge mass 0.0574 m_e, alpha 0.8366 1/eV
conductance quantum 2e^2/h 77.4809 uA/V
current, logarithmic law 7.78952 uA
k-sum current: parabolic 7.78952, nonparabolic 7.78952 uA
k-sum current: quartic 7.78952, log-shaped 7.78952 uA
cosine band of width 0.15 eV: current 7.5191 uA
hump band, 0.03 eV hump, all branches filled: 10.0260 uA
charge at fixed barrier: parabolic 0.11939 1/nm
charge at fixed barrier: nonparabolic 0.12487 1/nm
charge change at fixed barrier +4.588 %
injection velocity: parabolic 4.0722e+07 cm/s
injection velocity: nonparabolic 3.8936e+07 cm/s
fixed charge: mu 0.09280 eV, barrier rise 7.205 meV
fixed charge: current 7.24443 uA, change -6.998 %
first order: charge +4.708 % at fixed barrier
first order: barrier rise 8.326 meV at fixed charge
first order: current -8.113 % at fixed charge
nondegenerate limit, fixed charge: current ratio 0.98424
zero-T limit: E_F 0.09280 eV, current ratio 0.92796
gate capacitance 1.7755 fF/um = 11.082 electrons/(V nm)
quantum capacitance 0.7473 electrons/(V nm)
real gate: barrier rise 0.4631 meV
real gate: current 7.75438 uA, change -0.451 %
half gate capacitance: current change -0.848 %
fixed potential, parabolic confinement: current 4.8844 uA
contact Fermi level above its band edge 0.15 eV
barrier lengths: source 8.0 nm, drain 26.5 nm
long barrier x4, wave/log law: parabolic 1.00062
long barrier x4, wave/log law: nonparabolic 1.00082
example barrier, wave/log law: parabolic 1.00955
example barrier, wave/log law: nonparabolic 1.01243
second subband pair 0.2022 eV above the first
second pair adds 0.98 % current, 1.98 % charge
satellite valleys: bulk offset 0.50 eV, in wire 0.319 eV
satellites (4 valleys) add 0.022 % current
mobility 2000 cm2/Vs: mean free path 46.0 nm
kT-drop length 5.85 nm, scattering factor 0.887
source resistance 2.0 kOhm: current 6.769 uA, -13.1 %
wall penetration 0.5 nm: fixed-charge change -7.286 %
at 358 K, fixed barrier: current 7.8398 uA
at 358 K, fixed-charge change -7.009 %
bulk gap 0.75 eV, wire gap at least 0.931 eV
barrier top to drain band edge 0.550 eV
drain kinetic energy at mu+5kT 0.779 eV
oxide field from channel charge 0.0479 MV/cm
```
